\section*{Frequency--temperature scaling of the optical relaxation rate of a Fermi liquid}

\paragraph{Premises and conventions.}
I take one inversion-symmetric band $\epsilon_{\mathbf k}$ on a lattice of $N$ cells, each of volume $v_c$ (an area in two dimensions). Energies are measured from the chemical potential, the band velocity is $\mathbf v=\hbar^{-1}\nabla_{\mathbf k}\epsilon_{\mathbf k}$, and the electron charge is $-e$. The electric field points along $x$ and varies as $e^{-i\omega t}$. I abbreviate
\begin{equation}
\theta=k_BT,\qquad \Omega=\hbar\omega>0,\qquad n(\epsilon)=\frac{1}{e^{\epsilon/\theta}+1}.
\end{equation}
Two electrons of opposite spin on the same site repel each other with energy $U$:
\begin{equation}
V=\frac{U}{N}\sum_{\mathbf k_1\mathbf k_2\mathbf k_3}
c^\dagger_{\mathbf k_3\uparrow}c^\dagger_{\mathbf k_4\downarrow}c_{\mathbf k_2\downarrow}c_{\mathbf k_1\uparrow},
\qquad \mathbf k_1+\mathbf k_2-\mathbf k_3-\mathbf k_4=\mathbf G .
\end{equation}
Here $\mathbf G$ is the reciprocal lattice vector that puts $\mathbf k_4$ in the Brillouin zone. I call a collision normal if $\mathbf G=0$ and umklapp otherwise. The density of states per cell and per spin is $g$, and $u^2$ is the Fermi-surface average of $v_x^2$. For a quantity $X$ that depends on the four momenta I define the collision density
\begin{equation}\label{eq:rho}
\rho[X]=\frac{1}{N^3}\sum_{\mathbf k_1\mathbf k_2\mathbf k_3}X\prod_{i=1}^{4}\delta(\epsilon_i-\epsilon_{\mathbf k_i}).
\end{equation}
The optical relaxation rate is defined through the complex conductivity,
\begin{equation}\label{eq:def}
\sigma(\omega)=\frac{D}{M(\omega)-i\omega},\qquad
\frac{1}{\tau_{\rm opt}}=\mathrm{Re}\,M,\qquad D=\frac{2e^2gu^2}{v_c},
\end{equation}
where $D$ is the Drude weight of the free band. I work under three premises.
\begin{enumerate}
\item[(i)] All scattering comes from $V$ and is treated to second order in $U$. The first-order energy shift is absorbed in the chemical potential.
\item[(ii)] $\Omega$ and $\theta$ are so small that $g$, $u$ and each $\rho[X]$ that I use can be replaced by a finite Fermi-level value. Energy integrals then run over the whole real axis.
\item[(iii)] The frequency satisfies $|M|\ll\omega$.
\end{enumerate}

\subsection*{Problem 1. The window of absorbing states}
A photon lifts an electron from $\epsilon$ to $\epsilon+\Omega$. Show that
\begin{equation}\label{eq:w}
w(\epsilon)=\frac{n(\epsilon)-n(\epsilon+\Omega)}{\Omega}
\end{equation}
is a probability density, relate it to the Pauli factor of the transition, and find the averages of $\epsilon^2$ and $(\epsilon+\Omega)^2$.

\paragraph{Solution.}
I write the difference as an integral,
\begin{equation}
w(\epsilon)=\frac1\Omega\int_0^\Omega dy\,[-n'(\epsilon+y)].
\end{equation}
The function $-n'(z)$ is positive and even and has unit area. Its second moment is the Sommerfeld integral $\pi^2\theta^2/3$. Hence $w$ is the probability density of $\epsilon=z-y$, where $z$ has density $-n'$ and $y$ is independent of $z$ and uniform on $(0,\Omega)$. Since $z$ has zero mean and $y^2$ has mean $\Omega^2/3$,
\begin{equation}\label{eq:mom}
\langle\epsilon^2\rangle_w=\frac{\Omega^2+\pi^2\theta^2}{3}.
\end{equation}
From $n(-\epsilon)=1-n(\epsilon)$ I get $w(-\Omega-\epsilon)=w(\epsilon)$. For any even function $f$, therefore,
\begin{equation}\label{eq:sym}
\langle f(\epsilon+\Omega)\rangle_w=\langle f(\epsilon)\rangle_w ,
\end{equation}
and $(\epsilon+\Omega)^2$ has the same average as $\epsilon^2$.

Putting the Fermi functions over a common denominator gives the relation to the Pauli factor,
\begin{equation}\label{eq:pauli}
(1-e^{-\Omega/\theta})\,n(\epsilon)\,[1-n(\epsilon+\Omega)]=\Omega\,w(\epsilon).
\end{equation}
This identity and the unit area of $w$ hold for either sign of the energy transfer. Integrating with a transfer $x$ in place of $\Omega$, I obtain
\begin{equation}\label{eq:pair}
\int d\epsilon\;n(\epsilon)\,[1-n(\epsilon+x)]=\frac{x}{1-e^{-x/\theta}}.
\end{equation}

\subsection*{Problem 2. The decay rate of one quasiparticle}
Find the rate $1/\tau(\epsilon)$ at which a small excess occupation of one state decays, averaged over the states of energy $\epsilon$.

\paragraph{Solution.}
The occupation $f$ of the state obeys $\dot f=-\Gamma_{\rm out}f+\Gamma_{\rm in}(1-f)$, so an excess decays at the rate $\Gamma_{\rm out}+\Gamma_{\rm in}$. The golden rule and premise (ii) give
\begin{equation}
\frac{1}{\tau(\epsilon)}=\frac{2\pi U^2}{\hbar}\,\frac{\rho[1]}{g}\,
\bigl[I_{\rm out}(\epsilon)+I_{\rm in}(\epsilon)\bigr],
\end{equation}
where, with $n_i=n(\epsilon_i)$,
\begin{equation}\label{eq:out}
I_{\rm out}(\epsilon)=\int d\epsilon_2\,d\epsilon_3\,d\epsilon_4\;
n_2(1-n_3)(1-n_4)\,\delta(\epsilon+\epsilon_2-\epsilon_3-\epsilon_4).
\end{equation}
In $I_{\rm in}$ each $n_i$ is exchanged with $1-n_i$. Reversing the signs of all energies shows that $I_{\rm in}(\epsilon)=I_{\rm out}(-\epsilon)$.

I introduce the energy transfer $x=\epsilon-\epsilon_3$. The delta function sets $\epsilon_4=\epsilon_2+x$, and \eqref{eq:pair} does the integral over $\epsilon_2$:
\begin{equation}
I_{\rm out}(\epsilon)=\int dx\,\frac{x\,[1-n(\epsilon-x)]}{1-e^{-x/\theta}}.
\end{equation}
With the Bose function $n_B(x)=1/(e^{x/\theta}-1)$, a common denominator gives
\begin{equation}
\frac{1-n(\epsilon-x)}{1-e^{-x/\theta}}=[1-n(\epsilon)]\,[n_B(x)+n(x-\epsilon)],
\end{equation}
so that
\begin{equation}\label{eq:fact}
I_{\rm out}(\epsilon)=[1-n(\epsilon)]\,I(\epsilon),\qquad
I(\epsilon)=\int dx\;x\,[n_B(x)+n(x-\epsilon)].
\end{equation}
At $\epsilon=0$ the integrand is $x/\sinh(x/\theta)$, whose integral is $\pi^2\theta^2/2$. The derivative $dI/d\epsilon$ is the mean of $x$ in the density $-n'(x-\epsilon)$, which is $\epsilon$. Thus
\begin{equation}\label{eq:I}
I(\epsilon)=\tfrac12\,(\epsilon^2+\pi^2\theta^2).
\end{equation}
Because $I$ is even, $I_{\rm in}=n(\epsilon)I(\epsilon)$, and the two terms add up to $I$. My result is
\begin{equation}\label{eq:tau}
\frac{1}{\tau(\epsilon)}=\frac{A}{\hbar}\,(\epsilon^2+\pi^2\theta^2),\qquad
A=\frac{\pi U^2\rho[1]}{g}.
\end{equation}

\subsection*{Problem 3. The averaged rate of an electron--hole pair}
Average half the sum of the decay rates of the hole at $\epsilon$ and the electron at $\epsilon+\Omega$ with the weight $w$. Trace the origin of the coefficient of $\theta^2$.

\paragraph{Solution.}
I take half the sum because $1/\tau$ is the decay rate of an occupation, and the corresponding amplitude decays at $1/2\tau$. I define
\begin{equation}\label{eq:avg}
\bar\Gamma=\frac12\int d\epsilon\;\frac{n(\epsilon)-n(\epsilon+\Omega)}{\Omega}
\left[\frac{1}{\tau(\epsilon)}+\frac{1}{\tau(\epsilon+\Omega)}\right].
\end{equation}
By \eqref{eq:sym} the two terms contribute equally. Inserting \eqref{eq:tau} and \eqref{eq:mom}, I find
\begin{equation}\label{eq:gbar}
\bar\Gamma=\frac{A}{\hbar}\left[\frac{\Omega^2+\pi^2\theta^2}{3}+\pi^2\theta^2\right]
=\frac{A}{3\hbar}\left[\Omega^2+(2\pi\theta)^2\right].
\end{equation}
To separate the two thermal terms I repeat the average for a trial rate $(A/\hbar)(\epsilon^2+b\,\pi^2\theta^2)$ with arbitrary $b$. It gives
\begin{equation}
\frac{A}{3\hbar}\left[\Omega^2+(1+3b)\,\pi^2\theta^2\right].
\end{equation}
The factor $4$ in $(2\pi\theta)^2$ is therefore $1+3$. One part comes from the thermal width of the window. Three parts come from the thermal term of the quasiparticle rate, for which Problem 2 fixed $b=1$.

\subsection*{Problem 4. From the conductivity to the average}
Calculate $1/\tau_{\rm opt}$ from the Kubo formula and find its relation to $\bar\Gamma$.

\paragraph{Solution.}
Let $J=-e\sum_{\mathbf k s}v_x\,c^\dagger_{\mathbf ks}c_{\mathbf ks}$, where $s$ is the spin. In terms of the eigenstates of the full Hamiltonian $H$, with energies $E_i$ and thermal probabilities $P_i$, the Kubo formula for linear response reads
\begin{equation}\label{eq:kubo}
\mathrm{Re}\,\sigma=\frac{\pi(1-e^{-\Omega/\theta})}{\omega Nv_c}
\sum_{i,f}P_i\,|\langle f|J|i\rangle|^2\,\delta(E_f-E_i-\Omega).
\end{equation}
The current commutes with the band energy. For the transitions selected by the delta function this implies
\begin{equation}
\Omega\,\langle f|J|i\rangle=\langle f|[H,J]|i\rangle=\langle f|[V,J]|i\rangle .
\end{equation}
The right side already contains one factor $U$. Under premise (i) I can therefore evaluate it, and the energies and probabilities, with free states. These are eigenstates of $J$, so a collision $1,2\to3,4$ has
\begin{equation}
|\langle f|J|i\rangle|=\frac{eU}{N\Omega}\,|\Delta v|,\qquad
\Delta v=v_{3x}+v_{4x}-v_{1x}-v_{2x}.
\end{equation}
Using \eqref{eq:rho} to turn the momentum sums into energy integrals, I get
\begin{equation}\label{eq:sig}
\mathrm{Re}\,\sigma=\frac{\pi e^2U^2\rho[\Delta v^2]}{v_c\,\omega\,\Omega^2}\,
(1-e^{-\Omega/\theta})\,\Phi ,
\end{equation}
with
\begin{equation}
\Phi=\int\prod_{i=1}^4 d\epsilon_i\;n_1n_2(1-n_3)(1-n_4)\,
\delta(\epsilon_1+\Omega+\epsilon_2-\epsilon_3-\epsilon_4).
\end{equation}
At fixed $\epsilon_1$ the other three integrals are those of \eqref{eq:out}, taken at the energy $\epsilon_1+\Omega$. By \eqref{eq:fact},
\begin{equation}
\Phi=\int d\epsilon\;n(\epsilon)\,[1-n(\epsilon+\Omega)]\,I(\epsilon+\Omega).
\end{equation}
Now \eqref{eq:pauli} produces the weight $w$, and \eqref{eq:sym} makes the expression symmetric between electron and hole:
\begin{equation}\label{eq:phi}
(1-e^{-\Omega/\theta})\,\Phi=\frac{\Omega}{2}\,\langle I(\epsilon)+I(\epsilon+\Omega)\rangle_w
=\frac{\Omega}{6}\left[\Omega^2+(2\pi\theta)^2\right].
\end{equation}
The average that I defined in Problem 3 has thus appeared in the conductivity.

Under premise (iii), expanding \eqref{eq:def} to first order in $M$ gives $\mathrm{Re}\,\sigma=D/(\omega^2\tau_{\rm opt})$. Comparison with \eqref{eq:sig} and \eqref{eq:phi} yields the Gurzhi scaling law,
\begin{equation}\label{eq:gurzhi}
\boxed{\;\frac{\hbar}{\tau_{\rm opt}}=B\left[(\hbar\omega)^2+(2\pi k_BT)^2\right],\qquad
B=\frac{\pi U^2\rho[\Delta v^2]}{12\,g\,u^2}\;}
\end{equation}
This derivation needs premise (ii) for $\rho[\Delta v^2]$ and makes no use of $\rho[1]$. If the premise holds for $\rho[1]$ as well, I can compare with \eqref{eq:gbar}:
\begin{equation}\label{eq:lambda}
\frac{1}{\tau_{\rm opt}}=\Lambda\,\bar\Gamma,\qquad B=\frac{\Lambda A}{3},\qquad
\Lambda=\frac{\rho[\Delta v^2]}{4u^2\rho[1]}.
\end{equation}
The number $\Lambda$ is the mean square change of the total velocity in a collision, in units of $4u^2$.

\subsection*{Problem 5. Two limits of the prefactor}
Evaluate the prefactor (a) in a model where the four momenta of a collision are independent and (b) for a Galilean-invariant band.

\paragraph{Solution.}
(a) For independent momenta $\rho[X]$ is $g^4$ times the average of $X$ over four separate points of the Fermi surface. Inversion symmetry makes the mean of $v_x$ zero, so the cross terms in $\Delta v^2$ drop out and its mean is $4u^2$. Then
\begin{equation}\label{eq:B0}
\Lambda=1,\qquad B=B_0\equiv\frac{\pi}{3}\,U^2g^3 ,
\end{equation}
and the optical rate equals the average \eqref{eq:avg}.

(b) In a Galilean-invariant system $\mathbf v=\hbar\mathbf k/m$, and momentum is conserved without reciprocal lattice vectors. Every collision has
\begin{equation}
\Delta v=\frac{\hbar}{m}\,(k_{3x}+k_{4x}-k_{1x}-k_{2x})=0,
\end{equation}
so $B=0$. The coefficient $A$ contains no factor $\Delta v$: the same collisions that leave the current unchanged still make quasiparticles decay.

This zero does not depend on the expansion in $U$. The current is $-e/m$ times the $x$ component of the total momentum, which commutes with $H$. Hence $J$ has no matrix elements between states of different energy, and \eqref{eq:kubo} vanishes for every $\omega>0$. A nonzero $B$ requires umklapp collisions or a velocity that is not proportional to the momentum.

\subsection*{Problem 6. Umklapp collisions on a square lattice}
Calculate $B$ for a plane with lattice constant $a$ and the hole band $\epsilon_{\mathbf k}=\hbar^2(k_F^2-k^2)/2m$. Measure $\mathbf k$ from the band maximum, centre the square zone there, and let the Fermi circle lie inside the zone.

\paragraph{Solution.}
The shift of origin cancels in $\mathbf k_1+\mathbf k_2-\mathbf k_3-\mathbf k_4$. With $\nu$ holes per cell, counting both spins,
\begin{equation}
(k_Fa)^2=2\pi\nu,\qquad g=\frac{ma^2}{2\pi\hbar^2},\qquad
u^2=\frac{\hbar^2k_F^2}{2m^2},\qquad D=\frac{\nu e^2}{ma^2}.
\end{equation}
The circle lies inside the zone if $\nu<\pi/2$. Since $\mathbf v=-\hbar\mathbf k/m$, a collision has $\Delta v=\hbar G_x/m$, and normal collisions drop out.

I let $\mathbf k_4$ run freely and impose momentum conservation with a delta function. This gives
\begin{equation}\label{eq:sumG}
\rho[\Delta v^2]=g^4\left(\frac{2\pi}{a}\right)^2\sum_{\mathbf G}
\left(\frac{\hbar G_x}{m}\right)^2F(\mathbf G),
\end{equation}
where $F$ is the probability density of $\mathbf k_1+\mathbf k_2-\mathbf k_3-\mathbf k_4$ for four independent directions on the Fermi circle.

For two momenta at an angle $\phi$, the vector $\mathbf r=(\mathbf k_1+\mathbf k_2)/2k_F$ has length $|\cos(\phi/2)|$. A uniform $\phi$ gives it the planar density $p(r)/\pi^2$, with $p(r)=1/(r\sqrt{1-r^2})$ for $r<1$ and $p=0$ beyond. The other pair has the same density, so $F$ is a convolution:
\begin{equation}
F(\mathbf G)=\frac{Y(\gamma)}{4\pi^4k_F^2},\qquad
Y(\gamma)=\int d^2r\;p(r)\,p\!\left(\left|\mathbf r-\frac{\mathbf G}{2k_F}\right|\right),\qquad
\gamma=\frac{G}{2k_F}.
\end{equation}
For $\gamma>2$ the two unit discs do not overlap and $Y=0$. At $\gamma=0$ the integral is $2\pi\int_0^1dr/[r(1-r^2)]$, which diverges. Premise (ii) thus fails for $\rho[1]$ in this plane, and I use \eqref{eq:gurzhi}, where the normal collisions have zero weight, in place of \eqref{eq:lambda}.

Every nonzero $\mathbf G$ has $\gamma>1$. For $1<\gamma<2$ I take as variables $r$ and $t=|\mathbf r-\mathbf G/2k_F|^2$. With $t_\pm=(\gamma\pm r)^2$, and counting both sides of the axis along $\mathbf G$, the area element is $2r\,dr\,dt/\sqrt{(t_+-t)(t-t_-)}$. The integral over $t$ is a complete elliptic integral:
\begin{equation}
\int_{t_-}^{1}\frac{dt}{\sqrt{t(1-t)(t_+-t)(t-t_-)}}=\frac{K(\zeta)}{\sqrt{\gamma r}},\qquad
\zeta=\frac{t_+(1-t_-)}{4\gamma r},
\end{equation}
in the convention $K(\zeta)=\int_0^{\pi/2}d\chi\,(1-\zeta\sin^2\chi)^{-1/2}$. One integral remains,
\begin{equation}\label{eq:Y}
Y(\gamma)=2\int_{\gamma-1}^{1}\frac{K(\zeta)\,dr}{\sqrt{\gamma r(1-r^2)}}.
\end{equation}

The shortest reciprocal vectors have $\gamma_1=\sqrt{\pi/2\nu}$, and two of them have $G_x^2=(2\pi/a)^2$. The four diagonal vectors have $\gamma_2=\sqrt2\,\gamma_1$ and the same $G_x^2$. All longer vectors have $\gamma\ge2\gamma_1>2$ and do not contribute. Inserting \eqref{eq:sumG} into \eqref{eq:gurzhi}, I arrive at
\begin{equation}\label{eq:B}
B=\kappa B_0=\frac{\pi}{3}\,U^2g^3\kappa,\qquad
\kappa=\frac{Y(\gamma_1)+2Y(\gamma_2)}{\pi^2\nu^2}.
\end{equation}
The first umklapp channel opens at $\nu=\pi/8$ and the second at $\nu=\pi/4$. For $\nu<\pi/8$ the coefficient $B$ vanishes, as it does for the Galilean-invariant band.

\subsection*{Problem 7. A model plane for underdoped HgBa$_2$CuO$_{4+\delta}$}
Represent a copper--oxygen plane of this compound by the band of Problem 6, and assume premises (i)--(iii). Take the assumed model parameters $a=0.4$ nm, $m=2\,m_e$ with $m_e$ the free-electron mass, $U=0.6$ eV and $\nu=1.1$, that is, 0.10 holes per cell beyond half filling. Find the optical rate and the sheet conductance, and give a test of the scaling that does not depend on these parameters.

\paragraph{Solution.}
All values of $B$, of the rate and of the conductance below are the model's; none is a measured property of the compound. The filling lies between $\pi/4$ and $\pi/2$, so the Fermi circle fits in the zone and both umklapp channels are open. I find $g=0.668$ eV$^{-1}$ and a dimensionless coupling $Ug=0.401$. Equation \eqref{eq:Y} gives
\begin{equation}
\gamma_1=1.19,\quad Y(\gamma_1)=7.38,\qquad
\gamma_2=1.69,\quad Y(\gamma_2)=2.36.
\end{equation}
From \eqref{eq:B},
\begin{equation}
\kappa=1.01,\qquad B=0.114\ \mathrm{eV}^{-1}.
\end{equation}
The diagonal reciprocal vectors supply 39 percent of $B$. Equation \eqref{eq:gurzhi} then gives the following values of $\hbar/\tau_{\rm opt}$, in meV, at three photon energies.

\begin{center}
\begin{tabular}{ccccc}
\hline
$T$ (K) & $2\pi k_BT$ (meV) & $\Omega=20$ meV & $\Omega=40$ meV & $\Omega=60$ meV\\
\hline
50 & 27.1 & 0.129 & 0.266 & 0.494\\
100 & 54.1 & 0.380 & 0.516 & 0.744\\
150 & 81.2 & 0.797 & 0.934 & 1.16\\
\hline
\end{tabular}
\end{center}

The largest value of $1/\omega\tau_{\rm opt}$ in the table is 0.040, so the real part of $M$ is below a twentieth of $\omega$, consistent with premise (iii). For premise (ii) I compare with the energy that separates the Fermi level from the nearest point of the zone boundary, $(\hbar^2k_F^2/2m)(\gamma_1^2-1)=352$ meV. The largest photon energy is 0.17 of this, and the largest $k_BT$ is 0.037 of it.

The sheet conductance follows from $\mathrm{Re}\,\sigma=D/(\omega^2\tau_{\rm opt})$:
\begin{equation}
\mathrm{Re}\,\sigma=\sigma_0\left[1+\left(\frac{2\pi k_BT}{\hbar\omega}\right)^2\right],\qquad
\sigma_0=\hbar DB=0.188\,\frac{e^2}{h}.
\end{equation}
Within the premises it depends on frequency and temperature through their ratio. It tends to $\sigma_0$ for $\hbar\omega\gg2\pi k_BT$ and equals $2\sigma_0$ at $\hbar\omega=2\pi k_BT$, the energy in the second column of the table.

For the test I eliminate $B$. Plotted against $(\hbar\omega)^2$, the rates at different temperatures are parallel straight lines. Plotted against $(\hbar\omega)^2+(2\pi k_BT)^2$, they fall on one line through the origin. Two points $(\Omega,T)$ and $(\Omega',T')$ therefore have the same rate if
\begin{equation}\label{eq:match}
\Omega'^{\,2}=\Omega^2+4\pi^2k_B^2\,(T^2-T'^{\,2}).
\end{equation}
The rate at 20 meV and 100 K must recur at 50 K at a photon energy of 51.0 meV. A rate proportional to $\Omega^2+(\pi k_BT)^2$, the single-quasiparticle form \eqref{eq:tau} with $\epsilon$ replaced by $\Omega$, would put the match at 30.8 meV.

Equation \eqref{eq:match} contains none of $a$, $m$, $U$ and $\nu$. It is also unaffected by the value adopted for $D$, which multiplies all rates $\mathrm{Re}\,M=D\,\mathrm{Re}(1/\sigma)$ by a common factor. If underdoped HgBa$_2$CuO$_{4+\delta}$ meets premises (i)--(iii) in some range of frequency and temperature, its optical rates must be equal at every pair of points in that range that obeys \eqref{eq:match}. Unequal rates at such a pair would show that at least one of the premises does not hold there.